\section*{Quasiparticle correction to a DFT valence-band offset}

\subsection*{1. Conventions and premises}

A planar junction normal to $z$ joins crystal A on the left to crystal B on the right. The band offsets are signed differences, right side minus left side:
\begin{equation}
\Delta E_v = E_v(\mathrm B)-E_v(\mathrm A),\qquad
\Delta E_c = E_c(\mathrm B)-E_c(\mathrm A).
\label{eq:def}
\end{equation}
A positive $\Delta E_v$ means that the valence-band edge is higher in B. Energies are electron energies, $e>0$ is the elementary charge, and $V$ denotes the electrostatic potential energy of an electron in the field of all nuclei and all electrons.

The derivation uses these premises.
\begin{enumerate}
\item The crystals are lattice matched and undoped. Far from the junction there is no macroscopic electric field, and each crystal has its bulk density and bulk atomic positions. These regions are called the interiors.
\item The junction as a whole is neutral, and so is each bulk unit cell.
\item The density-functional (DFT) calculation uses a local or semilocal exchange-correlation potential $V_{xc}$. Its value at a point is fixed by the density in the immediate neighbourhood of that point.
\item In each interior the self-energy $\Sigma$ of the junction approaches that of the bulk crystal placed in the same constant potential.
\item The junction keeps the DFT density. Section 8 relaxes this premise.
\end{enumerate}

\subsection*{2. The line-up follows from the charge density}

Let $\bar V(z)$ and $\bar\rho(z)$ be the potential energy and the total charge density, averaged over the junction plane and then over one lattice period along $z$. The average of a periodic function over a full period does not depend on where the period begins. In the interiors $\bar V$ is therefore constant, with values $V_{\mathrm A}$ and $V_{\mathrm B}$, and $\bar\rho$ vanishes because the cells are neutral.

The electrostatic potential is $-\bar V/e$, so Poisson's equation reads
\begin{equation}
\frac{d^2\bar V}{dz^2}=\frac{e}{\varepsilon_0}\,\bar\rho(z).
\label{eq:poisson}
\end{equation}
Two integrations, starting in the field-free interior of A, give
\begin{equation}
\bar V(z)-V_{\mathrm A}=\frac{e}{\varepsilon_0}\int_{-\infty}^{z}(z-z')\,\bar\rho(z')\,dz' .
\label{eq:twice}
\end{equation}
For $z$ in the interior of B the term proportional to $z$ multiplies the total charge, which is zero. What remains is the line-up
\begin{equation}
\Delta V\equiv V_{\mathrm B}-V_{\mathrm A}=-\frac{e}{\varepsilon_0}\int_{-\infty}^{\infty}z\,\bar\rho(z)\,dz .
\label{eq:lineup}
\end{equation}
Nuclear positions and electron density determine $\bar\rho$. Two theories that share both therefore share $\Delta V$, even if their band energies differ.

\subsection*{3. The DFT offset}

Consider a separate calculation for each bulk crystal, with the zero of energy at the average of its electrostatic potential energy. Let $h$ be the kinetic energy plus this zero-average potential energy. The Kohn--Sham valence edge $\varepsilon_v$ obeys
\begin{equation}
\left(h+V_{xc}\right)|v\rangle=\varepsilon_v|v\rangle .
\label{eq:ks}
\end{equation}
In the interior of A the electrostatic potential energy is the bulk one plus $V_{\mathrm A}$. By premises 1 and 3, $V_{xc}$ there equals its bulk value without an added constant. The edge consequently lies at $\varepsilon_v^{\mathrm A}+V_{\mathrm A}$. The same argument holds in B, and subtraction gives
\begin{equation}
\Delta E_v^{\mathrm{DFT}}=\varepsilon_v^{\mathrm B}-\varepsilon_v^{\mathrm A}+\Delta V .
\label{eq:dft}
\end{equation}

\subsection*{4. How a constant potential enters the self-energy}

A quasiparticle energy is a difference of total energies: that of $N+1$ electrons minus that of $N$ for addition, or that of $N$ electrons minus that of $N-1$ for removal. It follows from
\begin{equation}
\left[h+\Sigma(E)\right]|\psi\rangle=E|\psi\rangle ,
\label{eq:qp}
\end{equation}
where $\Sigma$ depends on the energy at which it is evaluated. Its energy argument must therefore be shifted correctly when a bulk result is carried to the junction.

Add a constant $C$ to the potential energy of every electron. An $N$-electron energy rises by $CN$, and the many-electron wave functions stay the same. Every quasiparticle energy then rises by $C$, so the Green function changes from $G(E)$ to $G(E-C)$. Dyson's equation in the form $\Sigma(E)=E-h-G^{-1}(E)$ gives the new self-energy:
\begin{equation}
\Sigma_C(E)=E-(h+C)-G^{-1}(E-C)=\Sigma(E-C).
\label{eq:shift}
\end{equation}

In the interior of A, with $C=V_{\mathrm A}$, the quasiparticle equation becomes
\begin{equation}
\left[h+V_{\mathrm A}+\Sigma_{\mathrm A}(E-V_{\mathrm A})\right]|\psi\rangle=E|\psi\rangle .
\label{eq:interior}
\end{equation}
In terms of $E-V_{\mathrm A}$ this is the bulk equation. If the bulk quasiparticle edge is $E_v^{\mathrm A}$, the edge at the junction is $E_v^{\mathrm A}+V_{\mathrm A}$. With the corresponding result for B,
\begin{equation}
\Delta E_v^{\mathrm{QP}}=E_v^{\mathrm B}-E_v^{\mathrm A}+\Delta V .
\label{eq:qpsum}
\end{equation}
By premise 5 the line-up here is the one in Eq.~\eqref{eq:dft}. Subtracting that equation removes it:
\begin{equation}
\boxed{\;\Delta E_v^{\mathrm{QP}}=\Delta E_v^{\mathrm{DFT}}+\delta_{\mathrm B}-\delta_{\mathrm A},
\qquad \delta=E_v-\varepsilon_v\;}
\label{eq:main}
\end{equation}
Each $\delta$ is a property of one bulk crystal. Equal corrections in A and B leave the valence offset unchanged, whatever their size.

\subsection*{5. The bulk correction}

Two further premises turn $\delta$ into a matrix element. First, the normalised Kohn--Sham state $|v\rangle$ serves as the quasiparticle state, so off-diagonal elements of $\Sigma-V_{xc}$ are dropped. Second, $\Sigma$ is represented by its Hermitian part, which makes the expectation value real. Define
\begin{equation}
S(E)=\langle v|\Sigma(E)|v\rangle,\qquad
M=S(\varepsilon_v)-\langle v|V_{xc}|v\rangle .
\label{eq:M}
\end{equation}
The expectation values of Eqs.~\eqref{eq:qp} and \eqref{eq:ks} are
\begin{equation}
E_v=\langle v|h|v\rangle+S(E_v),\qquad
\varepsilon_v=\langle v|h|v\rangle+\langle v|V_{xc}|v\rangle .
\label{eq:expect}
\end{equation}
Their difference is
\begin{equation}
\delta=S(E_v)-\langle v|V_{xc}|v\rangle .
\label{eq:implicit}
\end{equation}
The unknown $E_v$ stands on both sides. Let $S$ be linear between $\varepsilon_v$ and $E_v$, with slope $s=dS/dE$ at $\varepsilon_v$. Then $S(E_v)=S(\varepsilon_v)+s\,\delta$, and
\begin{equation}
\delta=M+s\,\delta
\quad\Longrightarrow\quad
\delta=ZM,\qquad Z=\frac{1}{1-s}.
\label{eq:Z}
\end{equation}

The factor $Z$ belongs with a self-energy evaluated at the Kohn--Sham energy $\varepsilon_v$. If the self-energy is evaluated at the quasiparticle energy $E_v$, Eq.~\eqref{eq:implicit} applies and carries no factor $Z$. Using both would count the energy dependence twice.

The choice of zero in a bulk calculation does not affect $\delta$. A constant $C$ added to $h$ raises $\varepsilon_v$ by $C$, and by Eq.~\eqref{eq:shift} the self-energy at the raised energy equals the old one at the old energy. Hence $M$, $s$ and $\delta$ stay the same.

\subsection*{6. A two-level check}

Both rules can be seen in a model with a state of energy $a$, coupled by a real element $g\neq 0$ to a level of energy $b$:
\begin{equation}
\begin{pmatrix} a & g\\ g & b\end{pmatrix}
\begin{pmatrix} x\\ y\end{pmatrix}
=E\begin{pmatrix} x\\ y\end{pmatrix}.
\label{eq:two}
\end{equation}
The second row gives $y=gx/(E-b)$. Insertion into the first row gives
\begin{equation}
E=a+S(E),\qquad S(E)=\frac{g^2}{E-b}.
\label{eq:fold}
\end{equation}
The eliminated level has become an energy-dependent self-energy. Adding $C$ to both diagonal elements changes $S(E)$ to $g^2/(E-C-b)=S(E-C)$, in agreement with Eq.~\eqref{eq:shift}.

The slope is $s=-g^2/(E-b)^2$, so that
\begin{equation}
Z=\frac{1}{1+g^2/(E-b)^2},
\label{eq:Z2}
\end{equation}
which lies between 0 and 1. The upper eigenvalue is
\begin{equation}
E_+=\frac{a+b}{2}+\sqrt{\frac{(a-b)^2}{4}+g^2}.
\label{eq:upper}
\end{equation}
Differentiating Eq.~\eqref{eq:fold} with respect to $a$ yields $dE_+/da=1+s\,dE_+/da$, and hence $dE_+/da=Z$ at $E=E_+$. A small energy added to the state thus moves the eigenvalue by $Z$ times that energy, as in Eq.~\eqref{eq:Z}.

\subsection*{7. The conduction offset}

On each side the conduction edge is the valence edge plus the quasiparticle gap $E_g^{\mathrm{QP}}$. Equation~\eqref{eq:def} then gives
\begin{equation}
\Delta E_c^{\mathrm{QP}}=\Delta E_v^{\mathrm{QP}}
+E_g^{\mathrm{QP}}(\mathrm B)-E_g^{\mathrm{QP}}(\mathrm A).
\label{eq:cond}
\end{equation}
The gaps alone fix $\Delta E_c-\Delta E_v$. They do not fix how the gap difference is divided between the two bands; that requires the separate valence corrections. A rigid upward shift of the conduction bands, for example, sets $\delta_{\mathrm A}=\delta_{\mathrm B}=0$ and leaves the valence offset at its DFT value.

\subsection*{8. If the junction density changes}

Let the electron number density of the junction differ from the DFT density by $\delta n$. Let this change be confined to the junction region and contain no net charge. The bulk terms in Eq.~\eqref{eq:qpsum} then remain valid. The averaged charge density changes by $-e\,\delta\bar n$, and Eq.~\eqref{eq:lineup} gives
\begin{equation}
\delta(\Delta V)=\frac{e^2}{\varepsilon_0}\int_{-\infty}^{\infty}z\,\delta\bar n(z)\,dz .
\label{eq:dipole}
\end{equation}
This term is to be added to Eq.~\eqref{eq:main}. Electrons moved toward B raise the bands of B relative to those of A. The vacuum permittivity appears because $\delta n$ is the complete change, including the response of all other electrons. Dividing by a dielectric constant as well would count that response twice.

If $\delta n$ extended into the interiors, it would also alter $h$ there. The bulk edges would then have to be recalculated with the new bulk densities.

For a sheet density $N_s$ of electrons displaced by a distance $d$ toward B, the integral is $N_s d$, so
\begin{equation}
\delta(\Delta V)=\frac{e^2N_s d}{\varepsilon_0}.
\label{eq:sheet}
\end{equation}

\subsection*{9. Sequence of the calculation}

\begin{enumerate}
\item Calculate the junction in DFT and read $\Delta V$ from the two plateaus of $\bar V$.
\item Calculate $\varepsilon_v$ for each bulk crystal relative to its average electrostatic potential energy, and form $\Delta E_v^{\mathrm{DFT}}$.
\item For each bulk crystal, calculate $M$ and $s$ at $\varepsilon_v$ with the same $V_{xc}$ as in step 2, and form $\delta=M/(1-s)$.
\item Add $\delta_{\mathrm B}-\delta_{\mathrm A}$ to the valence offset.
\item Obtain the conduction offset from the quasiparticle gaps.
\end{enumerate}

\subsection*{10. Numerical illustration: AlAs/GaAs}

Let A be AlAs and B be GaAs. The entries of the following table are assumed parameters of a model junction.

\begin{center}
\begin{tabular}{lcc}
\hline
Assumed parameter & A (AlAs) & B (GaAs)\\
\hline
$\varepsilon_v$ (eV) & 2.60 & 2.65\\
$M$ (eV) & −0.63 & −0.50\\
$s$ & −0.24 & −0.25\\
\hline
\end{tabular}
\end{center}

The assumed line-up is $\Delta V=$ 0.40 eV. Equation~\eqref{eq:dft} gives a DFT valence offset of 0.450 eV.

The factors $Z$ are 0.806 for A and 0.800 for B. The bulk corrections are $\delta_{\mathrm A}=$ −0.508 eV and $\delta_{\mathrm B}=$ −0.400 eV. Both edges move down, and the edge of A moves further. The correction to the offset is therefore positive:
\begin{equation}
\delta_{\mathrm B}-\delta_{\mathrm A}=0.108\ \mathrm{eV}.
\end{equation}
The corrected valence offset is 0.558 eV.

For the gaps, the model takes the quasiparticle values equal to the compiled fundamental gaps at 300 K listed by Dahvyd Wing (2021): 2.16 eV for AlAs and 1.42 eV for GaAs. Equation~\eqref{eq:cond} then gives a conduction offset of −0.182 eV. In this model GaAs has the higher valence edge and the lower conduction edge, so both holes and electrons in GaAs face a barrier at the junction. With the same gaps but the uncorrected valence offset, the conduction offset would be −0.290 eV. The correction thus raises the hole barrier and lowers the electron barrier by the same amount.

To gauge the sensitivity to the density, let an assumed 1.0 × 10¹² electrons per cm$^2$ be displaced toward GaAs by an assumed 0.3 nm. By Eq.~\eqref{eq:sheet} the valence offset rises by a further 0.0543 eV, about half of the quasiparticle correction.